# When a growing etch hole in a threefold crystal becomes triangular: test program

```python
"""Kinetic Wulff shape of an etch hole in a threefold 2D crystal.

Result under test: the hole becomes a triangle of slow edges if and only if
    v(theta) >= 2 v_s cos(theta - theta_c) within 60 deg of each corner direction,
which means v_fast >= 2 v_s for the opposite edges and v_mid >= sqrt(3) v_s for
edges midway between the two families.
Symbols: theta = direction of the edge normal, from void into crystal;
v_s, v_mid, v_fast = normal speeds of slow, midway and fast edges;
support = distance from the origin to an edge line; inradius = support of the
slow edges of a triangle; b = height of one atomic row; u = kink speed;
J = rate of kink-pair nucleation per edge length.
"""
import numpy as np
from scipy import constants as const

ROOT3 = np.sqrt(3.0)
SLOW_ANGLES = np.deg2rad([90.0, 210.0, 330.0])


def edge_speed(theta, slow, mid, fast):
    """Speed for all orientations, built from straight pieces of the three edges."""
    m = np.mod(theta - np.pi / 2, 2 * np.pi / 3)
    d = np.minimum(m, 2 * np.pi / 3 - m)
    near = slow * np.sin(np.pi / 6 - d) + mid * np.sin(d)
    far = mid * np.sin(np.pi / 3 - d) + fast * np.sin(d - np.pi / 6)
    return 2 * np.where(d <= np.pi / 6, near, far)


def follow_polygon(angles, support, speeds, t_end):
    """Move every edge at its own speed; delete each edge when its length is zero."""
    angles, support, speeds = (np.array(q, float) for q in (angles, support, speeds))
    now, deaths = 0.0, []
    while True:
        after = np.mod(np.roll(angles, -1) - angles, 2 * np.pi)
        before = np.roll(after, 1)

        def lengths(q):
            return ((np.roll(q, 1) - q * np.cos(before)) / np.sin(before)
                    + (np.roll(q, -1) - q * np.cos(after)) / np.sin(after))

        size, rate = lengths(support), lengths(speeds)
        wait = np.where(rate < -1e-9,
                        np.maximum(size, 0) / np.maximum(-rate, 1e-9), np.inf)
        k = int(np.argmin(wait))
        if now + wait[k] >= t_end:
            support = support + speeds * (t_end - now)
            return angles, support, lengths(support), deaths
        support = support + speeds * wait[k]
        now += wait[k]
        deaths.append(now)
        angles, support, speeds = (np.delete(q, k) for q in (angles, support, speeds))


# ---- Thresholds, from a nearly round hole with 360 edges -------------------
many = np.deg2rad(np.arange(360.0))


def long_edges(mid, fast):
    """Number of edges that have grown longer than the starting radius."""
    result = follow_polygon(many, np.ones(360), edge_speed(many, 1, mid, fast), 1000.0)
    return int(np.sum(result[2] > 1.0)), result


def fast_mid(fast):
    """Midway speed 10 percent above the straight mixture of slow and fast edges."""
    return 1.1 * (1 + fast) / ROOT3


count_below = long_edges(fast_mid(1.9), 1.9)[0]
count_above = long_edges(fast_mid(2.1), 2.1)[0]
count_mid_slow = long_edges(1.70, 3.0)[0]
count_mid_fast = long_edges(1.76, 3.0)[0]
assert (count_below, count_above) == (6, 3)
assert (count_mid_slow, count_mid_fast) == (9, 3)

late = long_edges(fast_mid(1.5), 1.5)[1]
big = late[2] > 1.0
is_slow = np.min(np.abs(late[0][:, None] - SLOW_ANGLES), axis=1) < 1e-6
late_ratio = late[2][big & ~is_slow].mean() / late[2][big & is_slow].mean()
ratio_formula = (2 - 1.5) / (2 * 1.5 - 1)
assert abs(late_ratio / ratio_formula - 1) < 0.01


# ---- Sandwich between triangles, from a nonconvex hole (level set) ---------
def sandwich(fast, inner=0.06, duration=1.0, step=0.025):
    """Return whether the inner triangle is inside the hole, and the hole inside the outer."""
    axis = np.arange(-3, 3 + step / 2, step)
    x, y = np.meshgrid(axis, axis)
    discs = [(-0.1, 0.0, 0.22), (0.2, 0.1, 0.15)]
    field = np.min([np.hypot(x - cx, y - cy) - r for cx, cy, r in discs], axis=0)
    gauge = np.max([x * np.cos(a) + y * np.sin(a) for a in SLOW_ANGLES], axis=0)
    outer = max(cx * np.cos(a) + cy * np.sin(a) + r
                for a in SLOW_ANGLES for cx, cy, r in discs)
    assert np.all(field[gauge <= inner] < 0)
    damping = 3.1  # exceeds the largest gradient of the speed function used here
    count = int(np.ceil(duration * 2 * damping / step))
    dt = duration / count
    mid = (1 + fast) / ROOT3
    for _ in range(count):
        p = np.pad(field, 1, mode="reflect", reflect_type="odd")
        xm, xp = (field - p[1:-1, :-2]) / step, (p[1:-1, 2:] - field) / step
        ym, yp = (field - p[:-2, 1:-1]) / step, (p[2:, 1:-1] - field) / step
        gx, gy = (xm + xp) / 2, (ym + yp) / 2
        motion = np.hypot(gx, gy) * edge_speed(np.arctan2(gy, gx), 1, mid, fast)
        field = field - dt * (motion - damping / 2 * (xp - xm + yp - ym))
    slack = 2 * step  # two grid cells, the resolution of the front
    hole = field < 0
    contains_inner = bool(np.all(hole[gauge <= inner + duration - slack]))
    inside_outer = bool(np.all(gauge[hole] <= outer + duration + slack))
    return contains_inner, inside_outer


sandwich_three = sandwich(3.0)
sandwich_low = sandwich(1.5)
assert sandwich_three == (True, True)
assert sandwich_low == (False, True)

# ---- Worked example: rough values for monolayer MoS2 in air ----------------
v_slow, v_fast, kink_speed = 2.0, 6.0, 100.0      # nm/min
start, duration, temperature = 50.0, 60.0, 600.0  # nm, min, K
lattice = 0.316                                   # nm, rough
row = lattice * ROOT3 / 2
six = np.deg2rad([30.0, 90.0, 150.0, 210.0, 270.0, 330.0])
six_speeds = np.array([v_fast, v_slow] * 3)


def formula_lengths(t):
    hs, hf = start + v_slow * t, start + v_fast * t
    return 2 / ROOT3 * (2 * hf - hs), 2 / ROOT3 * (2 * hs - hf)


# Edge lengths at 10 min from the corner points themselves.
support_ten = start + six_speeds * 10.0
normals = np.column_stack([np.cos(six), np.sin(six)])
corners = np.array([np.linalg.solve(normals[[k, (k + 1) % 6]],
                                    support_ten[[k, (k + 1) % 6]]) for k in range(6)])
sides = np.linalg.norm(corners - np.roll(corners, 1, axis=0), axis=1)
slow_ten, fast_ten = formula_lengths(10.0)
assert np.allclose(sides, [fast_ten, slow_ten] * 3)

vanish = (2 * start - start) / (v_fast - 2 * v_slow)
end_angles, end_support, end_sides, deaths = follow_polygon(
    six, np.full(6, start), six_speeds, duration)
assert len(end_angles) == 3 and np.allclose(deaths, vanish)
inradius = start + v_slow * duration
end_area = 0.5 * np.sum(end_support * end_sides)
assert np.allclose(end_sides, 2 * ROOT3 * inradius)
assert np.isclose(end_area, 3 * ROOT3 * inradius**2)

# At speed ratio exactly two the fast edge keeps its length.
equal = follow_polygon(six, np.full(6, start), [2 * v_slow, v_slow] * 3, duration)
assert np.allclose(equal[2][::2], 2 / ROOT3 * start)

k_ev = const.k / const.e
barrier_gap = k_ev * temperature * np.log(v_fast / v_slow)
barrier_needed = k_ev * temperature * np.log(2)
limit_temperature = barrier_gap / (k_ev * np.log(2))

# ---- Neglected: smooth minimum of the speed at the slow orientation --------
tilt = np.linspace(0, np.pi / 3, 400001)


def corner_reach(kink):
    vicinal = np.sqrt((v_slow * np.cos(tilt))**2 + (kink * np.sin(tilt))**2)
    return np.min(vicinal / np.cos(np.pi / 3 - tilt))


for kink in (10.0, kink_speed):
    predicted = 2 * v_slow / np.sqrt(1 + 3 * v_slow**2 / kink**2)
    assert abs(corner_reach(kink) / predicted - 1) < 1e-7
corner_loss = 1 - corner_reach(kink_speed) / (2 * v_slow)

# ---- Neglected: random removal of rows by kink pairs -----------------------
rng = np.random.default_rng(7)
chance = 2e-4                    # nucleations per site and step; kinks move 1 site/step
row_speed = np.sqrt(2 * chance)  # predicted rows per step on a long untilted edge


def remove_rows(copies, sites, steps, rise=0, open_ends=False):
    """Depth of removed rows; returns late mean speed and final roughness in rows."""
    depth = np.tile(np.arange(sites) * rise // sites, (copies, 1))
    padded = np.empty((copies, sites + 2), dtype=depth.dtype)
    half = 0.0
    for n in range(steps):
        if n == steps // 2:
            half = depth.mean()
        padded[:, 1:-1] = depth
        padded[:, 0] = -10**6 if open_ends else depth[:, -1] - rise
        padded[:, -1] = -10**6 if open_ends else depth[:, 0] + rise
        depth = np.maximum(np.maximum(padded[:, :-2], padded[:, 2:]), depth)
        depth += rng.random(depth.shape) < chance
    return (depth.mean() - half) / (steps - steps // 2), depth.std()


rows_removed = v_slow * duration / row
flat_speed, rough_rows = remove_rows(1, 4000, int(rows_removed / row_speed))
tilted_speed = remove_rows(1, 4000, 10000, rise=120)[0]
tilted_formula = np.sqrt(row_speed**2 + (120 / 4000)**2)
# Tolerance: covers random scatter of a single run and a shift from the site lattice.
assert abs(flat_speed / row_speed - 1) < 0.06
assert abs(tilted_speed / tilted_formula - 1) < 0.06

scaled_lengths = np.array([0.5, 1.0, 2.0, 4.0, 8.0])  # in units of 2 b u / v
slowing = []
for scaled in scaled_lengths:
    sites = int(round(scaled * 2 / row_speed))
    slowing.append(remove_rows(4000 // sites, sites, 8000, open_ends=True)[0] / flat_speed)
slowing = np.array(slowing)
assert np.all(np.diff(slowing) > 0)
assert slowing[0] < 2 * v_slow / v_fast < slowing[-1]
unit_slow, unit_fast = (2 * row * kink_speed / v for v in (v_slow, v_fast))
blunt = unit_fast * np.interp(2 * v_slow / v_fast, slowing, scaled_lengths)
start_side = formula_lengths(0.0)[0]
start_factor = np.interp(start_side / unit_slow, scaled_lengths, slowing)

# ---- Neglected: oxygen supply and edge energy ------------------------------
pressure_torr = 150.0
oxygen_mass = 32 * const.atomic_mass
flux = pressure_torr * const.torr / np.sqrt(
    2 * np.pi * oxygen_mass * const.k * temperature)
cell_area = ROOT3 / 2 * lattice**2
oxygen_per_cell = 3.5            # MoS2 + 3.5 O2 -> MoO3 + 2 SO2
demand = oxygen_per_cell * v_fast * 1e-9 / 60 / (cell_area * 1e-18)
used_fraction = demand / (flux * lattice * 1e-9)
edge_energy, reaction_energy = 5.0, 10.0  # eV/nm and eV per MoS2, rough
critical_radius = edge_energy * cell_area / reaction_energy

# ---- Output ----------------------------------------------------------------
print("THRESHOLDS (slow speed = 1)")
print(f"long edges, fast speed 1.9: {count_below}")
print(f"long edges, fast speed 2.1: {count_above}")
print(f"long edges, fast 3, midway 1.70: {count_mid_slow}")
print(f"long edges, fast 3, midway 1.76: {count_mid_fast}")
print(f"late fast/slow length at ratio 1.5, followed: {late_ratio:.4f}")
print(f"late fast/slow length at ratio 1.5, formula: {ratio_formula:.4f}")
print(f"ratio 3: inner triangle in hole, hole in outer: {sandwich_three}")
print(f"ratio 1.5: inner triangle in hole, hole in outer: {sandwich_low}")
print("EXAMPLE INPUTS (rough, MoS2 in air)")
print(f"slow, fast edge speed: {v_slow:.1f}, {v_fast:.1f} nm/min")
print(f"kink speed: {kink_speed:.0f} nm/min")
print(f"starting inradius: {start:.0f} nm; time: {duration:.0f} min")
print(f"temperature: {temperature:.0f} K")
print(f"lattice constant, row height: {lattice:.3f}, {row:.3f} nm")
print("EXAMPLE RESULTS")
print(f"every edge at start: {start_side:.1f} nm")
print(f"slow, fast edge at 10 min: {slow_ten:.1f}, {fast_ten:.1f} nm")
print(f"fast edges vanish at: {vanish:.1f} min")
print(f"slow edge when fast edges vanish: {formula_lengths(vanish)[0]:.1f} nm")
print(f"final inradius: {inradius:.0f} nm")
print(f"final centre-to-corner distance: {2 * inradius:.0f} nm")
print(f"final triangle side: {end_sides[0]:.1f} nm")
print(f"final hole area: {end_area:.4g} nm^2")
print(f"barrier difference for this speed ratio: {barrier_gap:.4f} eV")
print(f"barrier difference needed for ratio 2: {barrier_needed:.4f} eV")
print(f"speed ratio above two up to temperature (equal prefactors): {limit_temperature:.0f} K")
print("NEGLECTED EFFECTS (relative speeds good to a few percent)")
print(f"corner shortening by smooth minimum: {100 * corner_loss:.3f} %")
print(f"row speed, simulated / formula: {flat_speed / row_speed:.3f}")
print(f"tilted row speed, simulated / formula: {tilted_speed / tilted_formula:.3f}")
for scaled, factor in zip(scaled_lengths, slowing):
    print(f"edge length {scaled:.1f} x (2bu/v): relative speed {factor:.3f}")
print(f"length 2bu/v, slow and fast edge: {unit_slow:.1f}, {unit_fast:.1f} nm")
print(f"blunt fast edge left at corners, rough interpolation: {blunt:.1f} nm")
print(f"relative speed of slow edge at start: {start_factor:.2f}")
print(f"rows removed from slow edge: {rows_removed:.0f}")
print(f"rms roughness at end, single run on a long periodic edge: {rough_rows * row:.2f} nm")
print(f"oxygen pressure: {pressure_torr:.0f} Torr")
print(f"fraction of oxygen hits used at fast edge: {used_fraction:.1e}")
print(f"assumed edge energy: {edge_energy:.0f} eV/nm")
print(f"assumed reaction energy: {reaction_energy:.0f} eV per MoS2")
print(f"critical hole radius from edge energy: {critical_radius:.3f} nm")
print("tests ok")
```

Output:

```
THRESHOLDS (slow speed = 1)
long edges, fast speed 1.9: 6
long edges, fast speed 2.1: 3
long edges, fast 3, midway 1.70: 9
long edges, fast 3, midway 1.76: 3
late fast/slow length at ratio 1.5, followed: 0.2504
late fast/slow length at ratio 1.5, formula: 0.2500
ratio 3: inner triangle in hole, hole in outer: (True, True)
ratio 1.5: inner triangle in hole, hole in outer: (False, True)
EXAMPLE INPUTS (rough, MoS2 in air)
slow, fast edge speed: 2.0, 6.0 nm/min
kink speed: 100 nm/min
starting inradius: 50 nm; time: 60 min
temperature: 600 K
lattice constant, row height: 0.316, 0.274 nm
EXAMPLE RESULTS
every edge at start: 57.7 nm
slow, fast edge at 10 min: 173.2, 34.6 nm
fast edges vanish at: 25.0 min
slow edge when fast edges vanish: 346.4 nm
final inradius: 170 nm
final centre-to-corner distance: 340 nm
final triangle side: 588.9 nm
final hole area: 1.502e+05 nm^2
barrier difference for this speed ratio: 0.0568 eV
barrier difference needed for ratio 2: 0.0358 eV
speed ratio above two up to temperature (equal prefactors): 951 K
NEGLECTED EFFECTS (relative speeds good to a few percent)
corner shortening by smooth minimum: 0.060 %
row speed, simulated / formula: 1.029
tilted row speed, simulated / formula: 1.014
edge length 0.5 x (2bu/v): relative speed 0.437
edge length 1.0 x (2bu/v): relative speed 0.639
edge length 2.0 x (2bu/v): relative speed 0.809
edge length 4.0 x (2bu/v): relative speed 0.895
edge length 8.0 x (2bu/v): relative speed 0.948
length 2bu/v, slow and fast edge: 27.4, 9.1 nm
blunt fast edge left at corners, rough interpolation: 10.6 nm
relative speed of slow edge at start: 0.81
rows removed from slow edge: 438
rms roughness at end, single run on a long periodic edge: 1.04 nm
oxygen pressure: 150 Torr
fraction of oxygen hits used at fast edge: 3.4e-08
assumed edge energy: 5 eV/nm
assumed reaction energy: 10 eV per MoS2
critical hole radius from edge energy: 0.043 nm
tests ok
```
